# Leapfrog Time Steps for Cold Plasma Oscillations: Stability and Frequency Error: verification in Python

```python
"""Leapfrog time stepping of cold plasma oscillations.

Result under test: sin(omega*dt/2) = omega_p*dt/2, stability boundary
omega_p*dt = 2, and omega/omega_p - 1 = (omega_p*dt)**2/24 + higher terms.
omega_p : electron plasma frequency (rad/s), omega : frequency of the
numerical oscillation (rad/s), dt : time step (s), a = omega_p*dt.
Electron sheets move in a fixed ion background; the field on each sheet is
found by counting charge, so the oscillator equation is never put in.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import dawsn

e, m_e, eps0 = const.e, const.m_e, const.epsilon_0

# Rough typical values for a low-pressure capacitive rf etch reactor
density = 1e16            # m^-3
temperature_eV = 3.0
pressure_mTorr = 20.0
gas_temperature = 300.0   # K
rate_coefficient = 1e-13  # m^3/s, electron-neutral momentum transfer
ion_mass_u = 40.0
rf_frequency = 13.56e6    # Hz
wavelength = 0.050        # m
cell = 1e-4               # m
dt_example = 40e-12       # s

omega_p = np.sqrt(density * e**2 / (eps0 * m_e))
k = 2 * np.pi / wavelength
n_sheets = 40
rest = (np.arange(n_sheets) + 0.5) * wavelength / n_sheets
shape = np.sin(k * rest)
sheet_density = density * wavelength / n_sheets


def acceleration(x):
    """Gauss's law: ions minus electrons to the left of each sheet."""
    electrons_left = np.searchsorted(np.sort(x), x) + 0.5
    field = e / eps0 * (density * x - sheet_density * electrons_left)
    return -e * field / m_e


def run(dt, steps, amplitude=1e-4, half_kick=True):
    """Leapfrog history of the sine displacement, relative to its start."""
    x = rest + amplitude * shape
    v = 0.5 * dt * acceleration(x) if half_kick else np.zeros(n_sheets)
    history = [1.0]
    for _ in range(steps):
        x = x + dt * v
        assert np.all(np.diff(x) > 0), "sheets overtook one another"
        history.append(2 * np.mean((x - rest) * shape) / amplitude)
        v = v + dt * acceleration(x)
    return np.array(history)


def measured_angle(signal):
    """Phase advance per step from the peak of a windowed spectrum."""
    count = len(signal)
    index = np.arange(count)
    windowed = signal * np.hanning(count)
    bin_width = 2 * np.pi / count
    guess = np.argmax(np.abs(np.fft.rfft(windowed))) * bin_width
    peak = minimize_scalar(
        lambda q: -abs(np.sum(windowed * np.exp(-1j * q * index))),
        bounds=(guess - bin_width, guess + bin_width), method="bounded",
        options={"xatol": 1e-12})
    return peak.x


print(f"electron density = {density:.2e} m^-3")
print(f"plasma frequency omega_p = {omega_p:.5e} rad/s")
print(f"plasma period = {2*np.pi/omega_p*1e9:.4f} ns")
print(f"cold-plasma limiting time step 2/omega_p = {2/omega_p*1e12:.2f} ps")
print(f"wavelength = {wavelength*1e3:.1f} mm")

# Frequency and constant amplitude for several time steps
steps = 4000
print("dt (ps), a, omega/omega_p: measured, formula, 1+a^2/24")
shifts = {}
for dt in (dt_example, 100e-12, 200e-12, 300e-12, 350e-12):
    a = omega_p * dt
    signal = run(dt, steps)
    measured = measured_angle(signal) / a
    formula = 2 * np.arcsin(a / 2) / a
    assert abs(measured / formula - 1) < 1e-6
    expected = np.cos(np.arange(steps + 1) * 2 * np.arcsin(a / 2))
    assert np.max(np.abs(signal - expected)) < 1e-6
    shifts[dt] = measured - 1
    print(f"  {dt*1e12:.0f}, {a:.4f}: {measured:.6f}, {formula:.6f}, "
          f"{1 + a**2/24:.6f}")

# Leading error and the next term
s = sp.symbols("s", positive=True)
series = sp.series(2 * sp.asin(s / 2) / s, s, 0, 6).removeO()
assert sp.simplify(series - (1 + s**2 / 24 + 3 * s**4 / 640)) == 0
a0 = omega_p * dt_example
shift0 = shifts[dt_example]
remainder = shift0 - a0**2 / 24
assert abs(shift0 / (a0**2 / 24) - 1) < 0.01
assert abs(remainder / (3 * a0**4 / 640) - 1) < 0.03
print(f"example step = {dt_example*1e12:.1f} ps")
print(f"measured frequency error = {100*shift0:.5f} %")
print(f"leading term a^2/24 = {100*a0**2/24:.5f} %")
print(f"next term 3a^4/640 = {100*3*a0**4/640:.6f} %")

# A large amplitude without overtaking has the same frequency
large = 4e-3
large_shift = measured_angle(run(dt_example, steps, large)) / a0 - 1
assert abs(large_shift - shift0) < 1e-7
print(f"large amplitude = {large*1e3:.1f} mm, k*amplitude = {k*large:.4f}")
print(f"its frequency error = {100*large_shift:.5f} %")

# Step that gives a requested small error
target = 1e-3
dt_rule = np.sqrt(24 * target) / omega_p
rule_shift = measured_angle(run(dt_rule, steps)) / (omega_p * dt_rule) - 1
assert abs(rule_shift / target - 1) < 0.01
print(f"step for {100*target:.1f} % error = {dt_rule*1e12:.2f} ps")
print(f"measured error at that step = {100*rule_shift:.5f} %")

# Below, at and above the stability boundary
a_below = 1.999
below = run(a_below / omega_p, steps, 1e-5, half_kick=False)
bound = 1 / np.sqrt(1 - a_below**2 / 4)
assert np.max(np.abs(below)) <= bound * (1 + 1e-6)
assert np.max(np.abs(below)) > 0.98 * bound
print(f"a = {a_below}: largest relative displacement = "
      f"{np.max(np.abs(below)):.3f}, bound = {bound:.3f}")

steps_edge = 50
edge = run(2 / omega_p, steps_edge, 1e-6, half_kick=False)
j = np.arange(steps_edge + 1)
assert np.allclose(edge[1:], ((-1.0)**j * (1 - 2 * j))[1:], rtol=1e-5)
edge_special = run(2 / omega_p, steps_edge, 1e-6)
assert np.allclose(edge_special, (-1.0)**j, atol=1e-5)
print(f"a = 2, zero first half-step velocity: relative displacement "
      f"after {steps_edge} steps = {edge[-1]:.3f}")
print(f"a = 2, half-kick start: same quantity = {edge_special[-1]:.3f}")

a_above = 2.05
above = run(a_above / omega_p, 25, 1e-9)
growth = above[-1] / above[-2]
growth_formula = -np.exp(2 * np.arccosh(a_above / 2))
assert abs(growth / growth_formula - 1) < 1e-5
print(f"a = {a_above}: factor per step measured = {growth:.5f}, "
      f"formula = {growth_formula:.5f}")

# Consequences for the reactor simulation
rf_period = 1 / rf_frequency
drift = np.degrees(shift0 * omega_p * rf_period)
density_limit = 4 * eps0 * m_e / (e * dt_example)**2
print(f"rf frequency = {rf_frequency/1e6:.2f} MHz, "
      f"period = {rf_period*1e9:.3f} ns")
print(f"example steps per rf period = {rf_period/dt_example:.1f}")
print(f"phase drift per rf period = {drift:.2f} degrees")
print(f"density at which example step has a=2: {density_limit:.4e} m^-3")

# Electron temperature: undamped root of the Maxwellian dispersion relation
debye = np.sqrt(eps0 * temperature_eV / (density * e))
kd = k * debye


def kinetic(y):
    zeta = y / (np.sqrt(2) * kd)
    return kd**2 + 1 - 2 * zeta * dawsn(zeta)


thermal_shift = brentq(kinetic, 0.9, 1.1, xtol=1e-13) - 1
assert abs(thermal_shift / (1.5 * kd**2) - 1) < 0.02
thermal_speed = np.sqrt(e * temperature_eV / m_e)
print(f"electron temperature = {temperature_eV:.1f} eV, "
      f"Debye length = {debye*1e3:.4f} mm")
print(f"k*Debye length = {kd:.5f}")
print(f"thermal frequency shift = {100*thermal_shift:+.5f} %")

# Collisions: damped oscillator with time measured in 1/omega_p
pressure = pressure_mTorr * 1e-3 * const.torr
gas_density = pressure / (const.k * gas_temperature)
collision_rate = gas_density * rate_coefficient
root = np.roots([1, collision_rate / omega_p, 1])[0]
collision_shift = abs(root.imag) - 1
damping_time = -1 / (root.real * omega_p)
remaining = np.exp(-rf_period / damping_time)
assert damping_time < rf_period
print(f"pressure = {pressure_mTorr:.1f} mTorr, "
      f"gas temperature = {gas_temperature:.0f} K")
print(f"rate coefficient = {rate_coefficient:.1e} m^3/s")
print(f"collision rate = {collision_rate:.4e} s^-1")
print(f"collision frequency shift = {100*collision_shift:+.5f} %")
print(f"amplitude damping time = {damping_time*1e9:.2f} ns")
print(f"amplitude left after one rf period = {100*remaining:.2f} %")

# Mobile ions: relative motion has the reduced mass
mass_ratio = m_e / (ion_mass_u * const.atomic_mass)
ion_shift = np.sqrt(1 + mass_ratio) - 1
print(f"ion mass = {ion_mass_u:.0f} u, shift = {100*ion_shift:+.6f} %")

# Mesh: linear deposit, three-point Poisson solve, linear interpolation
cells = round(wavelength / cell)
per_cell = 10
start = (np.arange(cells * per_cell) + 0.5) / per_cell
displacement = 1e-3 * np.sin(2 * np.pi * start / cells)
position = start + displacement
left = np.floor(position).astype(int)
weight = position - left
left %= cells
right = (left + 1) % cells
electrons = (np.bincount(left, 1 - weight, minlength=cells)
             + np.bincount(right, weight, minlength=cells)) / per_cell
charge_k = np.fft.rfft(1 - electrons)
laplace = 2 - 2 * np.cos(2 * np.pi * np.arange(len(charge_k)) / cells)
potential_k = np.zeros_like(charge_k)
potential_k[1:] = charge_k[1:] / laplace[1:]
potential = np.fft.irfft(potential_k, cells)
mesh_field = (np.roll(potential, 1) - np.roll(potential, -1)) / 2
force = -((1 - weight) * mesh_field[left] + weight * mesh_field[right])
mesh_ratio = -np.sum(force * displacement) / np.sum(displacement**2)
mesh_shift = np.sqrt(mesh_ratio) - 1
assert abs(mesh_shift / (-(k * cell)**2 / 8) - 1) < 0.03
print(f"mesh cell = {cell*1e3:.3f} mm, shift = {100*mesh_shift:+.5f} %")
print(f"thermal travel per step = {thermal_speed*dt_example/cell:.4f} cell")

# A modest density change
density_shift = np.sqrt(1.10) - 1
assert density_shift > shift0 > thermal_shift
print(f"shift for 10 % higher density = {100*density_shift:+.3f} %")

print("tests ok")
```

Output:

```
electron density = 1.00e+16 m^-3
plasma frequency omega_p = 5.64146e+09 rad/s
plasma period = 1.1138 ns
cold-plasma limiting time step 2/omega_p = 354.52 ps
wavelength = 50.0 mm
dt (ps), a, omega/omega_p: measured, formula, 1+a^2/24
  40, 0.2257: 1.002134, 1.002134, 1.002122
  100, 0.5641: 1.013759, 1.013759, 1.013261
  200, 1.1283: 1.062488, 1.062488, 1.053043
  300, 1.6924: 1.192184, 1.192184, 1.119348
  350, 1.9745: 1.429188, 1.429188, 1.162446
example step = 40.0 ps
measured frequency error = 0.21340 %
leading term a^2/24 = 0.21217 %
next term 3a^4/640 = 0.001215 %
large amplitude = 4.0 mm, k*amplitude = 0.5027
its frequency error = 0.21340 %
step for 0.1 % error = 27.46 ps
measured error at that step = 0.10027 %
a = 1.999: largest relative displacement = 31.627, bound = 31.627
a = 2, zero first half-step velocity: relative displacement after 50 steps = -99.000
a = 2, half-kick start: same quantity = 1.000
a = 2.05: factor per step measured = -1.56250, formula = -1.56250
rf frequency = 13.56 MHz, period = 73.746 ns
example steps per rf period = 1843.7
phase drift per rf period = 50.87 degrees
density at which example step has a=2: 7.8552e+17 m^-3
electron temperature = 3.0 eV, Debye length = 0.1288 mm
k*Debye length = 0.01618
thermal frequency shift = +0.03928 %
pressure = 20.0 mTorr, gas temperature = 300 K
rate coefficient = 1.0e-13 m^3/s
collision rate = 6.4377e+07 s^-1
collision frequency shift = -0.00163 %
amplitude damping time = 31.07 ns
amplitude left after one rf period = 9.31 %
ion mass = 40 u, shift = +0.000686 %
mesh cell = 0.100 mm, shift = -0.00197 %
thermal travel per step = 0.2906 cell
shift for 10 % higher density = +4.881 %
tests ok
```
